# Neutron Reflection Amplitude of a Film from Three Known Reference Layers

## Definitions and conventions

A neutron beam falls specularly on layers that vary only along their normal \(z\). With \(\rho(z)\) the scattering length density (SLD), the neutron's potential is \(2\pi\hbar^2\rho/m\). Multiplying the Schrödinger equation for the normal motion by \(-2m/\hbar^2\), and measuring the energy from the potential of the incident medium, gives

\[
\psi''+\left[k^2-4\pi(\rho-\rho_f)\right]\psi=0 ,\qquad k=q/2>0 .
\]

Here \(\rho_f\) is the real SLD of the incident medium, \(k\) the normal wavenumber in it, and \(q\) the momentum transfer in it. Both \(\psi\) and \(\psi'\) are continuous at interfaces. The beam travels towards \(+z\).

The unknown film starts at \(z=0\). If it touched the incident medium directly, the wave in front of it would be

\[
\psi=e^{ikz}+r\,e^{-ikz}.
\]

The complex number \(r\) is the quantity sought. It belongs to the film together with its fixed backing. Its phase refers to the film's front face.

A reflectivity \(R\) is a ratio of fluxes, so one measurement on the bare film gives \(|r|^2\) and no phase. Suppose instead that three known layers, \(j=1,2,3\), are placed in turn between the incident medium and the same film, and that \(R_j\) is measured each time at the same \(q\). The references are assumed lossless, which the derivation below uses; the film may absorb. The claim is that the three \(R_j\) determine \(r\) uniquely if \(|r|<1\) and if three vectors computed from the references are linearly independent.

## What a reference does to the wave

Insert a gap of incident medium, of zero width, between reference and film. Since \(\psi\) and \(\psi'\) do not change across zero width, no reflectivity changes. The gap lets us describe each part by its own amplitudes.

For the reference alone, with incident medium on both sides, let \(t\) be the transmission amplitude for a wave from the front. Let \(t'\) and \(b\) be the transmission and reflection amplitudes for a wave from the film side, with the phase of \(b\) referred to \(z=0\).

Let \(a\) be the forward amplitude in the gap. The backward amplitude is then \(ra\). The forward wave consists of the transmitted beam and the part of the backward wave that the reference returns:

\[
a=t+b\,ra\quad\Rightarrow\quad a=\frac{t}{1-br}.
\]

We need \(|t|^2\) in terms of \(b\). Let \(\psi_1\) be the solution for front incidence on the reference and \(\psi_2\) that for rear incidence. Both obey the same equation, so \(W=\psi_1\psi_2'-\psi_1'\psi_2\) is constant. Products of two waves running the same way cancel in \(W\). In front of the reference the remaining product gives \(W=-2ik\,t'\); behind it, \(W=-2ik\,t\). Hence \(t'=t\).

For real \(\rho\) the flux \(\mathrm{Im}(\psi^*\psi')\) is also constant. Applied to \(\psi_2\), it gives \(-k|t|^2=-k(1-|b|^2)\), so

\[
|t|^2=1-|b|^2 .
\]

Now apply flux conservation to the whole stack, between the front medium and the gap. The flux is \(k(1-R)\) in front and \(k|a|^2(1-|r|^2)\) in the gap. Therefore

\[
1-R=\frac{(1-|b|^2)(1-|r|^2)}{|1-br|^2}.
\]

This step uses a lossless reference. It makes no assumption about where the flux goes after entering the film, so absorption there is allowed.

## The linear equation

Define, for the measurement and the film,

\[
\Sigma=\frac{1+R}{1-R},\qquad s_0=\frac{1+|r|^2}{1-|r|^2},\qquad s=\frac{2r}{1-|r|^2},
\]

and, for the reference,

\[
c=\frac{1+|b|^2}{1-|b|^2},\qquad g=\frac{2b}{1-|b|^2}.
\]

Since \(\Sigma=2/(1-R)-1\),

\[
\Sigma=\frac{2|1-br|^2-(1-|b|^2)(1-|r|^2)}{(1-|b|^2)(1-|r|^2)} .
\]

The numerator expands to

\[
\begin{aligned}
&2+2|b|^2|r|^2-4\,\mathrm{Re}(br)-1+|b|^2+|r|^2-|b|^2|r|^2\\
&\quad=(1+|b|^2)(1+|r|^2)-4\,\mathrm{Re}(br).
\end{aligned}
\]

Division by the denominator gives

\[
\Sigma_j=c_js_0-\mathrm{Re}(g_js).
\]

With \(s=s_r+is_i\) and \(g_j=g_{jr}+ig_{ji}\), this reads

\[
c_js_0-g_{jr}s_r+g_{ji}s_i=\Sigma_j,\qquad j=1,2,3 .
\]

These are three linear equations for three real unknowns. If the rows \((c_j,-g_{jr},g_{ji})\) are independent, the solution is unique. Finally, \(1+s_0=2/(1-|r|^2)\), so

\[
r=\frac{s}{1+s_0}.
\]

This proves the claim.

The definitions also imply

\[
s_0^2-|s|^2=\frac{(1+|r|^2)^2-4|r|^2}{(1-|r|^2)^2}=1 .
\]

The linear solution did not use this identity, so it remains as a consistency check on measured data. The check is necessary but not sufficient: errors in the three \(R_j\) can shift \(r\) and still leave the identity satisfied.

Two limits show the content of the equation. With no reference, \(c=1\) and \(g=0\), and \(\Sigma=s_0\) contains the modulus alone. For weak reflection, keeping second order in \(b\) and \(r\), we have \(\Sigma\approx1+2R\) and

\[
R\approx|b|^2+|r|^2-2\,\mathrm{Re}(br)=|r-b^*|^2 .
\]

The phase enters through interference between film and reference.

If \(|r|=1\), the flux formula gives \(R_j=1\) for every lossless reference, and the phase cannot be found this way. This happens for a lossless film on a thick lossless backing of SLD \(\rho_b\) when \(k^2<4\pi(\rho_b-\rho_f)\). With incidence through silicon and air behind the film, the wave in the air propagates for every \(k>0\), so \(|r|<1\).

## Why two references leave an ambiguity

The identity above might seem to replace the third measurement. To see what it achieves, write \(X=(s_0,s_r,s_i)\), \(p_j=(c_j,g_{jr},-g_{ji})\), and

\[
\langle U,V\rangle=U_0V_0-U_1V_1-U_2V_2 .
\]

Then \(\Sigma_j=\langle p_j,X\rangle\) and \(\langle X,X\rangle=1\). Two independent references fix \(X\) up to \(X+\lambda N\), where \(N\neq0\) satisfies \(\langle p_1,N\rangle=\langle p_2,N\rangle=0\). The identity requires

\[
2\lambda\langle X,N\rangle+\lambda^2\langle N,N\rangle=0,
\]

so that

\[
\lambda=0\quad\text{or}\quad\lambda=-\frac{2\langle X,N\rangle}{\langle N,N\rangle}.
\]

The denominator is not zero. From \(c_1N_0=g_{1r}N_1-g_{1i}N_2\) and \(|g_1|<c_1\) it follows that \(N_0^2<N_1^2+N_2^2\), so \(\langle N,N\rangle<0\).

The second root is also physically admissible. Call it \(X'\). It has \(\langle X',X'\rangle=1\), so \(|X_0'|\ge1\) and its other two components have length below \(|X_0'|\). If \(X_0'\) were negative, \(\langle p_1,X'\rangle\) would be negative, contradicting \(\Sigma_1>0\). Thus \(X_0'\ge1\), and the corresponding amplitude has \(|r'|^2=(X_0'-1)/(X_0'+1)<1\).

Two references therefore leave two passive candidates, which coincide if \(\langle X,N\rangle=0\). A third independent reference has \(\langle p_3,N\rangle\ne0\) and separates distinct candidates.

## Uniform layers: the coefficients

Let a reference have thickness \(d\), SLD \(\rho_1\) and inner wavenumber \(K\):

\[
K^2=k^2-4\pi(\rho_1-\rho_f),\qquad n=K/k,\qquad \phi=Kd .
\]

A uniform layer is symmetric, so \(b\) may be found from front incidence with the phase referred to the face of entry. Put \(\psi=1\), \(\psi'=ik\) at the exit face. Carried back through the layer, these become

\[
\psi=\cos\phi-\frac{i}{n}\sin\phi,\qquad
\psi'=K\sin\phi+ik\cos\phi .
\]

The incident and reflected amplitudes, \(A=\tfrac12(\psi+\psi'/ik)\) and \(B=\tfrac12(\psi-\psi'/ik)\), are

\[
A=\cos\phi-\frac i2\left(n+\frac1n\right)\sin\phi,\qquad
B=\frac i2\left(n-\frac1n\right)\sin\phi .
\]

Here \(b=B/A\), and flux conservation gives \(|A|^2-|B|^2=1\). Consequently \(c=|A|^2+|B|^2=1+2|B|^2\) and \(g=2BA^*\), or

\[
c=1+\tfrac12\left(n-\tfrac1n\right)^2\sin^2\phi,
\]

\[
g=-\tfrac12\left(n^2-\tfrac1{n^2}\right)\sin^2\phi+i\left(n-\tfrac1n\right)\sin\phi\cos\phi .
\]

If \(K\) is imaginary, \(\cos\phi\), \(n\sin\phi\) and \(\sin\phi/n\) are still real. The same formulas then hold.

## Which thicknesses are suitable

Take three thicknesses of one material. Put \(\beta=n-1/n\), \(\gamma=n+1/n\), \(u=\sin^2\phi\) and \(v=\sin\phi\cos\phi\). A row of the system is

\[
\left(1+\tfrac12\beta^2u,\;\tfrac12\beta\gamma u,\;\beta v\right).
\]

For \(\gamma\neq0\), subtracting \(\beta/\gamma\) times the second column from the first leaves 1 there. Hence \(D=\tfrac12\beta^2\gamma\det[1,u_j,v_j]\). Since \(u=(1-\cos2\phi)/2\) and \(v=\tfrac12\sin2\phi\), the last determinant is \(-\tfrac14\det[1,\cos2\phi_j,\sin2\phi_j]\). With \(x=\phi_2-\phi_1\) and \(y=\phi_3-\phi_2\), expansion gives

\[
\begin{aligned}
\det[1,\cos2\phi_j,\sin2\phi_j]&=\sin2x+\sin2y-\sin2(x+y)\\
&=2\sin(x+y)\left[\cos(x-y)-\cos(x+y)\right]\\
&=4\sin x\,\sin y\,\sin(x+y).
\end{aligned}
\]

Thus

\[
D=-\tfrac12\left(n+\tfrac1n\right)\left(n-\tfrac1n\right)^2\sin x\,\sin y\,\sin(x+y).
\]

For \(\gamma=0\) the second column vanishes, so \(D=0\), as the formula says. There are three ways to fail:

- There is no contrast, \(n=1\). At large \(k\), \(n-1/n\approx-4\pi(\rho_1-\rho_f)/k^2\), so the prefactor falls as \(k^{-4}\).
- Two phases differ by a nonzero multiple of \(\pi\). Those two references then have identical coefficients. For \(\rho_1\ge\rho_f\) and largest thickness difference \(\Delta d\), this first occurs at
\[
q^*=2\sqrt{(\pi/\Delta d)^2+4\pi(\rho_1-\rho_f)} .
\]
- \(K^2=-k^2\), which is possible for \(\rho_1>\rho_f\). Then every \(g_j\) is imaginary and \(s_r\) drops out of all three equations. This occurs at \(q=2\sqrt{2\pi(\rho_1-\rho_f)}\), whatever the thicknesses.

## Worked example: nickel between silicon and polymer

Neutrons enter through silicon, of SLD \(2.10\times10^{-4}\ \mathrm{nm^{-2}}\). The references are nickel layers 5, 10 and 15 nm thick, of SLD \(9.405\times10^{-4}\ \mathrm{nm^{-2}}\). The film to be recovered consists of 20 nm of SLD \(6.0\times10^{-4}\) and 10 nm of SLD \(1.5\times10^{-4}\ \mathrm{nm^{-2}}\), with air behind. The reflectivities are simulated by integrating the wave equation.

At \(q=0.40\ \mathrm{nm^{-1}}\), \(k=0.200\ \mathrm{nm^{-1}}\) and

\[
K=\sqrt{0.0400-4\pi(7.305\times10^{-4})}=0.17556\ \mathrm{nm^{-1}},
\]

so \(n=0.87779\). For the 10 nm layer \(\phi=1.7556\), \(\sin^2\phi=0.9662\) and \(n-1/n=-0.2614\), which gives \(c=1+\tfrac12(0.06835)(0.9662)=1.0330\). The three reflectivities are 0.0119067, 0.0125014 and 0.0012111. The equations are

\[
\begin{aligned}
1.020226\,s_0-0.156048\,s_r-0.128489\,s_i&=1.0241003\\
1.033019\,s_0-0.254752\,s_r+0.047217\,s_i&=1.0253194\\
1.008092\,s_0-0.062433\,s_r+0.111138\,s_i&=1.0024252
\end{aligned}
\]

Divide each by its first coefficient, then subtract the second and the third from the first:

\[
\begin{aligned}
0.09365\,s_r-0.17165\,s_i&=0.011251\\
-0.09102\,s_r-0.23619\,s_i&=0.009419
\end{aligned}
\]

These give \(s_r=0.02757\) and \(s_i=-0.05050\); the first equation then gives \(s_0=1.00165\). Therefore

\[
r=\frac{0.02757-0.05050\,i}{2.00165}=0.01377-0.02523\,i .
\]

The modulus is 0.02875 and the phase is \(-1.071\) rad, or \(-61.4^\circ\). Direct integration for the film without nickel gives the same \(r\) to all six printed decimals.

With the 5 and 10 nm layers alone, the second candidate is \(0.184+0.069\,i\). It would give \(R=0.0390\) with the 15 nm layer, whereas the true value is 0.0012. The third measurement rejects it clearly.

## How measurement errors enter

Differentiating \(\Sigma\) and \(r(1+s_0)=s\) gives

\[
d\Sigma=\frac{2\,dR}{(1-R)^2},\qquad dr=\frac{ds-r\,ds_0}{1+s_0},
\]

where \((ds_0,ds_r,ds_i)\) follows from \(d\Sigma_j\) through the inverse matrix. Independent errors of 1% of each \(R_j\) give an rms \(|dr|\) of \(1.04\times10^{-3}\) at \(q=0.40\ \mathrm{nm^{-1}}\), which is 3.6% of \(|r|\). A simulation with 40,000 sets of Gaussian errors agrees with this value within 1%.

With the thicknesses held fixed, other values of \(q\) give:

| \(q\) (nm\(^{-1}\)) | recovered \(r\) | rms \(\lvert dr\rvert\) |
|---|---|---|
| 0.10 | \(-0.029-0.799i\) | 12.7 |
| 0.20 | \(0.326-0.013i\) | 0.029 |
| 0.30 | \(0.032+0.041i\) | 0.0035 |
| 0.40 | \(0.014-0.025i\) | 0.0010 |
| 0.50 | \(0.047-0.002i\) | 0.00026 |
| 0.60 | \(0.002+0.017i\) | 0.0010 |
| 0.65 | \(-0.006-0.003i\) | 0.011 |

At \(q=0.65\ \mathrm{nm^{-1}}\) the error exceeds \(|r|\). The phase coincidence of the 5 and 15 nm layers lies close by, at \(q^*=0.657\ \mathrm{nm^{-1}}\). This is what the numerical output calls the first blind point; it is the first in the range where the wave in nickel oscillates. The zero of the other kind, \(K^2=-k^2\), lies lower, at \(q=0.135\ \mathrm{nm^{-1}}\).

At \(q=0.10\ \mathrm{nm^{-1}}\) the estimate 12.7 cannot be an actual error between passive amplitudes, which differ by less than 2. Linear propagation has left its range there, and reflectivities with 1% errors do not usefully fix \(r\): the linear solution then mostly has \(|r|>1\), and a fit restricted to \(|r|<1\) still misses by an amount comparable to \(|r|\) itself. The recovery from error-free reflectivities still works.

## The model beside a real measurement

The SLDs are rough values typical of silicon, nickel, and deuterated and ordinary polymer. The model assumes nonmagnetic, lossless nickel, sharp faces, a single \(q\), and identical films on three wafers. Real measurements can depart from each of these. At \(q=0.40\ \mathrm{nm^{-1}}\), with one departure at a time, the recovered \(r\) moves by these fractions of \(|r|\):

- Nickel saturated in the plane of the layer, in an unpolarized beam, with magnetism ignored: 14%.
- One nickel layer 10.2 nm thick instead of 10 nm: 9.0%.
- Roughness of 0.5 nm rms at both nickel faces, modelled as a graded error-function profile: 5.2%.
- An rms spread of 2% in \(q\): 4.5%.
- A film 1% thicker on the third wafer: 2.6%.
- Absorption and incoherent loss in nickel, at 0.5 nm wavelength: 0.05%.

The largest shift has a remedy within the theory. For nickel saturated in the plane of the layer and a beam polarized along the magnetization axis, the SLD is the nuclear value plus or minus a magnetic part, which is \(1.48\times10^{-4}\ \mathrm{nm^{-2}}\) for the rounded moment of 0.6 Bohr magnetons per atom assumed here. Each spin state then sees a known real SLD, and, if the beam is completely polarized, using the spin-up value with spin-up reflectivities recovers \(r\) to rounding error.

Roughness at the silicon face can likewise be included in \(b\) as far as it acts as a laterally averaged graded profile, because the derivation allows any known real profile. Undulations of long lateral wavelength scatter flux out of the specular beam, so the reference is no longer lossless and the correction is only partial. Roughness at the film face is harder to assign, since the two materials mix there. The list above is not complete. The reference SLD must itself be well known: at the same \(q\), nickel with an SLD 2% below the assumed value shifts \(r\) by about 12% of \(|r|\). A common 2% error in the normalization of the three \(R_j\), or a beam polarization of 95% in the spin-up analysis, shifts it by about 4%. Oxide layers and background counts were not sized.

## Computed results

```
SLD Si 2.10, Ni 9.405, Ni magnetic 1.477 (1e-4 nm^-2)
film: 20 nm of 6.0, then 10 nm of 1.5 (1e-4 nm^-2)
q = 0.40 nm^-1, k = 0.200 nm^-1, K in Ni = 0.17556 nm^-1, n = 0.87779
Ni  5.0 nm: phase 0.8778 rad, c 1.020226, Re g 0.156048, Im g -0.128489
    R 0.0119067, Sigma 1.0241003
Ni 10.0 nm: phase 1.7556 rad, c 1.033019, Re g 0.254752, Im g 0.047217
    R 0.0125014, Sigma 1.0253194
Ni 15.0 nm: phase 2.6334 rad, c 1.008092, Re g 0.062433, Im g 0.111138
    R 0.0012111, Sigma 1.0024252
determinant = -4.010103e-02
s0 = 1.0016541, Re s = 0.0275702, Im s = -0.0505049
s0^2-|s|^2 = 1.00000000
r recovered = 0.013774 -0.025232 i
r direct    = 0.013774 -0.025232 i
|r| = 0.028746, phase = -1.07111 rad = -61.37 deg, |r|^2 = 0.0008263
twin from Ni 5, 10 nm only = 0.184196 +0.068994 i
twin would give R(15 nm) = 0.0390444, true 0.0012111
1% error in each R: rms |dr| = 1.036e-03 (trials 1.037e-03), 3.60% of |r|
first blind point q* = 0.6569 nm^-1
q (nm^-1) | r recovered | rms |dr| for 1% errors in R
0.10 | -0.02927 -0.79865 i | 1.27e+01
0.20 | +0.32640 -0.01255 i | 2.87e-02
0.30 | +0.03192 +0.04061 i | 3.51e-03
0.40 | +0.01377 -0.02523 i | 1.04e-03
0.50 | +0.04691 -0.00238 i | 2.64e-04
0.60 | +0.00190 +0.01728 i | 1.03e-03
0.65 | -0.00576 -0.00333 i | 1.14e-02
Ni loss SLD at 0.5 nm wavelength = 1.62e-07 nm^-2
Ni absorption and incoherent loss: |dr| = 1.40e-05, 0.05% of |r|
saturated Ni, unpolarized beam, magnetism ignored: |dr| = 4.05e-03, 14.07% of |r|
same, spin-up beam and spin-up SLD: |dr| = 1.4e-13
0.5 nm roughness of both Ni faces: |dr| = 1.48e-03, 5.16% of |r|
2% (rms) spread of q: |dr| = 1.29e-03, 4.47% of |r|
10 nm Ni layer really 10.2 nm: |dr| = 2.58e-03, 8.99% of |r|
film 1% thicker on the third wafer: |dr| = 7.56e-04, 2.63% of |r|
```
